# Slater determinant and local energy of noninteracting fermions in a harmonic trap: a program that tests the result

```python
"""
Result under test: N noninteracting spinless fermions in a 1D harmonic trap,
filling the lowest N orbitals, have the Slater determinant
    Psi = C_N * prod_{i<j}(s_j - s_i) * exp(-sum(s_i^2)/2),  s_i = x_i/a,
and the local energy (H Psi)/Psi = N^2/2 * hbar*omega at every point.
Symbols: a = sqrt(hbar/(m*omega)) trap length, x_i positions in metres,
alpha = factor multiplying the Gaussian exponent (1 for the exact state).
Determinants are differentiated numerically with 60-digit arithmetic.
"""
import itertools
import numpy as np
import sympy as sp
from mpmath import mp, mpf
from scipy import constants
from scipy.linalg import eigh_tridiagonal

mp.dps = 60
hbar = mpf(constants.hbar)
mass = mpf(constants.m_e)
omega = mpf(10) ** 13
a = mp.sqrt(hbar / (mass * omega))
quantum = hbar * omega
nm = mpf(10) ** -9
meV = mpf(constants.e) / 1000


def hermite(n, s):
    previous, current = mpf(0), mpf(1)
    for k in range(n):
        previous, current = current, 2 * s * current - 2 * k * previous
    return current


def orbital(n, x, alpha=1):
    s = x / a
    norm = mp.sqrt(mpf(2) ** n * mp.factorial(n) * mp.sqrt(mp.pi) * a)
    return hermite(n, s) * mp.exp(-alpha * s * s / 2) / norm


def slater(x, occupied=None, alpha=1):
    size = len(x)
    levels = range(size) if occupied is None else occupied
    matrix = mp.matrix([[orbital(n, xi, alpha) for n in levels] for xi in x])
    return mp.det(matrix) / mp.sqrt(mp.factorial(size))


def local_energy(x, occupied=None, alpha=1):
    """Kinetic and potential local energy (J) from the determinant itself."""
    step = a * mpf(10) ** -15
    centre = slater(x, occupied, alpha)
    laplacian = mpf(0)
    for i in range(len(x)):
        up, down = list(x), list(x)
        up[i] += step
        down[i] -= step
        laplacian += (slater(up, occupied, alpha) - 2 * centre
                      + slater(down, occupied, alpha)) / step ** 2
    kinetic = -hbar ** 2 / (2 * mass) * laplacian / centre
    potential = mass * omega ** 2 / 2 * sum(xi ** 2 for xi in x)
    return kinetic, potential


def pair_product(s):
    result = mpf(1)
    for i, j in itertools.combinations(range(len(s)), 2):
        result *= s[j] - s[i]
    return result


def prefactor(size):
    factorials = mpf(1)
    for n in range(1, size + 1):
        factorials *= mp.factorial(n)
    square = mpf(2) ** (size * (size - 1) // 2)
    square /= mp.pi ** (mpf(size) / 2) * factorials
    return mp.sqrt(square) / a ** (mpf(size) / 2)


def product_form(x):
    s = [xi / a for xi in x]
    gaussian = mp.exp(-sum(si ** 2 for si in s) / 2)
    return prefactor(len(x)) * pair_product(s) * gaussian


def close(left, right, tolerance=mpf(10) ** -12):
    return abs(left - right) <= tolerance * max(abs(left), abs(right))


rng = np.random.default_rng(7)


def random_positions(size):
    return [mpf(float(v)) * a for v in rng.normal(0.0, 1.5, size)]


# Each orbital is an eigenfunction with energy (n + 1/2) hbar omega.
for n in range(6):
    assert close(sum(local_energy([mpf("0.37") * a], [n])),
                 (n + mpf(1) / 2) * quantum)

# Determinant against product form, and constant local energy.
sampled_energies = []
for size in range(1, 7):
    for trial in range(3):
        x = random_positions(size)
        assert close(slater(x), product_form(x))
        kinetic, potential = local_energy(x)
        s2 = sum((xi / a) ** 2 for xi in x)
        assert close(kinetic, quantum * (size ** 2 - s2) / 2)
        assert close(kinetic + potential, quantum * mpf(size) ** 2 / 2)
    sampled_energies.append(float((kinetic + potential) / quantum))

# The constant persists when two particles nearly coincide.
near_node = [mpf("0.5") * a, (mpf("0.5") + mpf(10) ** -6) * a, -a]
assert close(sum(local_energy(near_node)), mpf(9) / 2 * quantum)

# Symbolic properties of the determinant of powers.
for size in range(2, 6):
    z = sp.symbols("z0:%d" % size)
    powers = sp.Matrix(size, size, lambda i, j: z[i] ** j)
    v = sp.expand(powers.det(method="berkowitz"))
    differences = sp.prod([z[j] - z[i] for i, j in
                           itertools.combinations(range(size), 2)])
    assert sp.expand(v - differences) == 0
    assert sp.expand(sum(sp.diff(v, zi, 2) for zi in z)) == 0
    euler = sum(zi * sp.diff(v, zi) for zi in z)
    assert sp.expand(euler - sp.Rational(size * (size - 1), 2) * v) == 0

# Normalisation by Gauss-Hermite quadrature, exact for these polynomials.
norms = []
for size in range(1, 5):
    nodes, weights = np.polynomial.hermite.hermgauss(size + 2)
    grids = np.meshgrid(*([nodes] * size), indexing="ij")
    weight_grids = np.meshgrid(*([weights] * size), indexing="ij")
    integrand = np.prod(np.array(weight_grids), axis=0)
    for i, j in itertools.combinations(range(size), 2):
        integrand = integrand * (grids[j] - grids[i]) ** 2
    norms.append(float(prefactor(size) ** 2 * a ** size) * integrand.sum())
    assert abs(norms[-1] - 1) < 1e-11

# Ground-state energy from a grid Hamiltonian; the three-point derivative
# with spacing 0.01 leaves an error below 1e-3 for six particles.
spacing = 0.01
grid = np.arange(-1000, 1001) * spacing
levels = eigh_tridiagonal(1 / spacing ** 2 + grid ** 2 / 2,
                          np.full(grid.size - 1, -0.5 / spacing ** 2),
                          eigvals_only=True, select="i", select_range=(0, 5))
for size in range(1, 7):
    assert abs(levels[:size].sum() - size ** 2 / 2) < 1e-3

# A changed Gaussian width makes the local energy depend on position.
for alpha in (mpf("0.8"), mpf("1.3")):
    for size in (2, 4):
        x = random_positions(size)
        s2 = sum((xi / a) ** 2 for xi in x)
        expected = quantum * (alpha * size ** 2 + (1 - alpha ** 2) * s2) / 2
        assert close(sum(local_energy(x, alpha=alpha)), expected)

# Occupying levels 0, 1, 3: an extra factor s1+s2+s3, energy 5.5 quanta.
excited_ratios = []
for trial in range(3):
    x = random_positions(3)
    s = [xi / a for xi in x]
    gaussian = mp.exp(-sum(si ** 2 for si in s) / 2)
    excited_ratios.append(slater(x, [0, 1, 3])
                          / (pair_product(s) * gaussian * sum(s)))
    excited_energy = sum(local_energy(x, [0, 1, 3])) / quantum
    assert close(excited_energy, mpf(11) / 2)
assert close(excited_ratios[0], excited_ratios[1])
assert close(excited_ratios[0], excited_ratios[2])

# Worked example: four particles.
size = 4
print("Particle mass: %.6e kg" % float(mass))
print("Trap angular frequency: %.3e rad/s" % float(omega))
print("Trap length a: %.5f nm" % float(a / nm))
print("Energy quantum hbar*omega: %.5f meV" % float(quantum / meV))
print("Number of particles in example: %d" % size)
print("Prefactor C_4: %.6e nm^-2" % float(prefactor(size) * nm ** 2))
configurations = {"compact": [-5, -1, 2, 6], "wide": [-10, -4, 3, 9]}
totals, trial_totals = [], []
for name, positions in configurations.items():
    x = [mpf(p) * nm for p in positions]
    s = [xi / a for xi in x]
    determinant, product = slater(x), product_form(x)
    assert close(determinant, product)
    kinetic, potential = local_energy(x)
    totals.append(kinetic + potential)
    trial_totals.append(sum(local_energy(x, alpha=mpf("0.8"))))
    print("%s: positions %s nm" % (name, positions))
    print("%s: scaled positions %s (no unit)"
          % (name, ", ".join("%.5f" % float(si) for si in s)))
    print("%s: product of differences %.5f (no unit)"
          % (name, float(pair_product(s))))
    print("%s: sum of squared scaled positions %.5f (no unit)"
          % (name, float(sum(si ** 2 for si in s))))
    print("%s: Psi from determinant %.6e nm^-2"
          % (name, float(determinant * nm ** 2)))
    print("%s: Psi from product form %.6e nm^-2"
          % (name, float(product * nm ** 2)))
    print("%s: local kinetic energy %.4f meV" % (name, float(kinetic / meV)))
    print("%s: potential energy %.4f meV" % (name, float(potential / meV)))
    print("%s: total local energy %.4f meV" % (name, float(totals[-1] / meV)))
    print("%s: local energy for alpha=0.8 %.4f meV"
          % (name, float(trial_totals[-1] / meV)))
    if name == "wide":
        assert kinetic < 0
assert close(totals[0], totals[1])
assert abs(trial_totals[0] - trial_totals[1]) > quantum / 10
print("Total local energy, converted: %.5e J" % float(totals[0]))

# One-particle move: full determinants against the short product.
old = [mpf(p) * nm for p in configurations["compact"]]
new = list(old)
new[1] = mpf(0)
full_ratio = slater(new) / slater(old)
short_ratio = mp.exp(-((new[1] / a) ** 2 - (old[1] / a) ** 2) / 2)
gaussian_ratio = short_ratio
for j in (0, 2, 3):
    short_ratio *= (new[1] - old[j]) / (old[1] - old[j])
assert close(full_ratio, short_ratio)
print("Move -1 to 0 nm: Gaussian factor %.6f (no unit)"
      % float(gaussian_ratio))
print("Move -1 to 0 nm: difference factor %.6f (no unit)"
      % float(short_ratio / gaussian_ratio))
print("Move -1 to 0 nm: ratio from determinants %.6f (no unit)"
      % float(full_ratio))
print("Move -1 to 0 nm: ratio from short product %.6f (no unit)"
      % float(short_ratio))

print("Local energies for N=1..6: %s hbar*omega"
      % ", ".join("%.4f" % e for e in sampled_energies))
print("Grid-Hamiltonian energies for N=1..6: %s hbar*omega"
      % ", ".join("%.4f" % e for e in np.cumsum(levels)))
print("Norm integrals for N=1..4: %s (no unit)"
      % ", ".join("%.8f" % value for value in norms))
print("Local energy, levels 0,1,3 occupied: %.4f hbar*omega"
      % float(excited_energy))
print("ALL CHECKS PASSED")
```

Printed output:

```
Particle mass: 9.109384e-31 kg
Trap angular frequency: 1.000e+13 rad/s
Trap length a: 3.40246 nm
Energy quantum hbar*omega: 6.58212 meV
Number of particles in example: 4
Prefactor C_4: 1.296154e-02 nm^-2
compact: positions [-5, -1, 2, 6] nm
compact: scaled positions -1.46952, -0.29390, 0.58781, 1.76343 (no unit)
compact: product of differences 16.67510 (no unit)
compact: sum of squared scaled positions 5.70108 (no unit)
compact: Psi from determinant 1.249547e-02 nm^-2
compact: Psi from product form 1.249547e-02 nm^-2
compact: local kinetic energy 33.8944 meV
compact: potential energy 18.7626 meV
compact: total local energy 52.6570 meV
compact: local energy for alpha=0.8 48.8801 meV
wide: positions [-10, -4, 3, 9] nm
wide: scaled positions -2.93905, -1.17562, 0.88171, 2.64514 (no unit)
wide: product of differences 521.53007 (no unit)
wide: sum of squared scaled positions 17.79427 (no unit)
wide: Psi from determinant 9.246141e-04 nm^-2
wide: Psi from product form 9.246141e-04 nm^-2
wide: local kinetic energy -5.9050 meV
wide: potential energy 58.5620 meV
wide: total local energy 52.6570 meV
wide: local energy for alpha=0.8 63.2079 meV
Total local energy, converted: 8.43657e-21 J
Move -1 to 0 nm: Gaussian factor 1.044136 (no unit)
Move -1 to 0 nm: difference factor 0.714286 (no unit)
Move -1 to 0 nm: ratio from determinants 0.745812 (no unit)
Move -1 to 0 nm: ratio from short product 0.745812 (no unit)
Local energies for N=1..6: 0.5000, 2.0000, 4.5000, 8.0000, 12.5000, 18.0000 hbar*omega
Grid-Hamiltonian energies for N=1..6: 0.5000, 2.0000, 4.4999, 7.9999, 12.4997, 17.9995 hbar*omega
Norm integrals for N=1..4: 1.00000000, 1.00000000, 1.00000000, 1.00000000 (no unit)
Local energy, levels 0,1,3 occupied: 5.5000 hbar*omega
ALL CHECKS PASSED
```
